**Unpaired spin and the EPR response of an oxygen vacancy**

The program treats a vacancy as four orbitals with hopping $-t$, on-site repulsion $U$ and $N=2-q$ electrons, where $q$ is the vacancy charge. It asserts that the levels for $N=1$ and $N=3$ remain doubly degenerate under low symmetry and spin-orbit hopping, while the $N=2$ ground state is nondegenerate, has no spin moment and shifts quadratically with field. Diagonalization also confirms the formula for the singlet-triplet gap $J$, the $V_O^{+}$ line strength and the thermal signal of $V_O^{0}$. For $t=0.5$ eV and $U=2$ eV the output gives $J=1.65$ eV and a neutral-to-singly-charged signal ratio of $5\times10^{-27}$ at 300 K. With $t=0.02$ eV the ratio rises to 1.64, which shows that pairing, not charge, causes the silence. Further assertions cover the largest equilibrium $V_O^{+}$ fraction, the orbital $g$ shift, the statistics of close pairs and the lifetime width. If the whole example film is held at the Fermi level most favourable to $V_O^{+}$, which requires compensating negative charge, the central line lies above a rough instrument limit for weak lattice relaxation and below it for strong relaxation.

## Numerical verification

```python
"""
Result under test: an oxygen vacancy with one gap electron (V+) has a
Kramers doublet and absorbs microwaves at h*nu = g*muB*B. With no gap
electron (V2+), or two paired in a singlet (V0), it does not, provided the
singlet-triplet gap J is far above kT.
Model: four equivalent orbitals around the vacancy, hopping -t, on-site
repulsion U, N electrons (N = 2 - charge). Energies in eV, fields in T.
Line strength W = sum (p_i - p_f) |<f|S|i>|^2 over microwave transitions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree

muB = const.value("Bohr magneton in eV/T")
ge = abs(const.value("electron g factor"))
kB = const.k / const.e
h_eV = const.h / const.e

# Chosen round parameters; material and instrument values are rough.
t, U, temp, freq = 0.5, 2.0, 300.0, 9.5e9
thick_nm, area_cm2, density = 10.0, 0.3, 1e20
relax_weak, relax_strong = 0.1, 0.3
zeta, l2 = 0.3, 0.1          # spin-orbit energy, squared orbital element
spinless_hf = 0.68           # rough share of Hf nuclei without spin
limit_per_mT = 1e11          # rough detectable spins per mT of line width
kT = kB * temp
quantum = h_eV * freq
B_res = quantum / (ge * muB)

# Fermion operators for 4 orbitals x 2 spins, built by Jordan-Wigner.
modes = 8
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for p in range(modes):
    op = np.eye(1)
    for q in range(modes):
        factor = parity if q < p else (lower if q == p else np.eye(2))
        op = np.kron(op, factor)
    annihilate.append(op)
count = np.rint(sum(np.diag(a.T @ a) for a in annihilate)).astype(int)
sector = {n: np.where(count == n)[0] for n in range(4)}
pair = {n: np.zeros((modes, modes, len(s), len(s)))
        for n, s in sector.items()}
for p in range(modes):
    for q in range(modes):
        product = annihilate[p].T @ annihilate[q]
        for n, s in sector.items():
            pair[n][p, q] = product[np.ix_(s, s)]
double = {n: sum(pair[n][2*i, 2*i] @ pair[n][2*i+1, 2*i+1]
                 for i in range(4)) for n in sector}

sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def many_body(n, one_electron):
    return np.tensordot(one_electron, pair[n], axes=([0, 1], [0, 1]))


spin = {n: [many_body(n, np.kron(np.eye(4), s / 2)) for s in sigma]
        for n in sector}


def hopping(t_val):
    return np.kron(-t_val * (np.ones((4, 4)) - np.eye(4)), np.eye(2))


def hamiltonian(n, one_electron, U_val, zeeman=0.0, axis=2):
    return (many_body(n, one_electron) + U_val * double[n]
            + zeeman * spin[n][axis])


def line_strength(n, t_val, U_val, axis=0):
    """Microwave absorption strength at resonance, static field along z."""
    e, v = np.linalg.eigh(hamiltonian(n, hopping(t_val), U_val, quantum))
    prob = np.exp(-(e - e[0]) / kT)
    prob /= prob.sum()
    element = np.abs(v.conj().T @ spin[n][axis] @ v) ** 2
    step = e[:, None] - e[None, :]
    near = np.abs(step - quantum) < 0.2 * quantum
    return np.sum(near * element * (prob[None, :] - prob[:, None]))


def gap_formula(t_val, U_val):
    return np.sqrt(((U_val + 4*t_val) / 2)**2 + 12*t_val**2) - U_val / 2


# Singlet-triplet gap from the full spectrum, spin identified by S^2.
S2 = sum(s @ s for s in spin[2])
for t_try, U_try in [(0.5, 0.0), (0.5, 2.0), (0.3, 5.0), (0.1, 50.0)]:
    H = hamiltonian(2, hopping(t_try), U_try)
    # A large penalty on the other spin isolates each spin family.
    singlet = np.linalg.eigvalsh(H + 1000 * S2)[0]
    triplet = np.linalg.eigvalsh(H + 1000 * (2*np.eye(len(H)) - S2))[0]
    gap = triplet - singlet
    assert abs(gap - gap_formula(t_try, U_try)) < 1e-9
    assert 2*t_try < gap <= 4*t_try + 1e-9
J = gap_formula(t, U)
levels1 = np.linalg.eigvalsh(hamiltonian(1, hopping(t), U))
assert np.allclose(levels1, [-3*t]*2 + [t]*6)
e2, v2 = np.linalg.eigh(hamiltonian(2, hopping(t), U))
_, v2_free = np.linalg.eigh(hamiltonian(2, hopping(t), 0.0))
closed_weight = abs(np.vdot(v2_free[:, 0], v2[:, 0]))**2

# Line strengths, selection rule, and the weak-pairing counterexample.
W = [line_strength(n, t, U) for n in range(3)]
assert W[0] == 0
assert np.isclose(W[1], np.tanh(quantum / (2*kT)) / 4, rtol=1e-6)
assert abs(line_strength(1, t, U, axis=2)) < 1e-12
ratio = W[2] / W[1]
assert np.isclose(ratio, 24*np.exp(-J/kT), rtol=1e-3)
t_small = 0.02
ratio_small = line_strength(2, t_small, U) / line_strength(1, t_small, U)
assert ratio_small > 0.5

# Field at which the lowest triplet would cross below the singlet if the
# field acted on spin alone.
B_cross = J / (ge * muB)
for scale, expected in [(0.99, 0.0), (1.01, -1.0)]:
    _, v = np.linalg.eigh(hamiltonian(2, hopping(t), U, scale * J))
    sz = np.vdot(v[:, 0], spin[2][2] @ v[:, 0]).real
    assert abs(sz - expected) < 1e-8

# Low symmetry plus time-reversal-even spin-orbit hopping.
rng = np.random.default_rng(4)
rough = hopping(t).astype(complex)
rough += np.kron(np.diag(rng.uniform(-0.2, 0.2, 4)), np.eye(2))
for i in range(4):
    for j in range(i):
        vec = rng.uniform(-0.1, 0.1, 3)
        block = 1j * sum(c * s for c, s in zip(vec, sigma))
        rough[2*i:2*i+2, 2*j:2*j+2] += block
        rough[2*j:2*j+2, 2*i:2*i+2] += block.conj().T
for n in (1, 3):
    e = np.linalg.eigvalsh(hamiltonian(n, rough, U))
    assert np.max(np.abs(e[1::2] - e[::2])) < 1e-11
g_rough = []
for axis in range(3):
    e = np.linalg.eigvalsh(hamiltonian(1, rough, U, quantum, axis))
    g_rough.append(ge * (e[1] - e[0]) / quantum)
assert min(g_rough) > 1.5
e_rough, v = np.linalg.eigh(hamiltonian(2, rough, U))
gap_rough = e_rough[1] - e_rough[0]
assert gap_rough > 1000 * quantum
moment = [abs(np.vdot(v[:, 0], s @ v[:, 0])) for s in spin[2]]
assert max(moment) < 1e-11
shift = [np.linalg.eigvalsh(hamiltonian(2, rough, U, z))[0] - e_rough[0]
         for z in (0.01, 0.02)]
assert shift[0] < 0 and abs(shift[1] / shift[0] - 4) < 0.04


# Charge-state balance after lattice relaxation.
def relaxed_energy(n, E_R):
    def energy(Q):
        one = hopping(t) - 2 * E_R * Q * np.eye(modes)
        ground = np.linalg.eigvalsh(hamiltonian(n, one, U))[0]
        return ground + E_R * Q**2
    return minimize_scalar(energy, bounds=(-1, 4), method="bounded",
                           options={"xatol": 1e-8}).fun


U_electronic = e2[0] - 2 * levels1[0]


def best_fraction(E_R):
    E = [relaxed_energy(n, E_R) for n in range(3)]
    U_eff = E[2] + E[0] - 2 * E[1]
    assert abs(U_eff - (U_electronic - 2*E_R)) < 1e-8

    def negative_fraction(mu):
        logs = np.array([-E[0], mu - E[1], 2*mu - E[2]]) / kT
        weight = np.array([1, 2, 1]) * np.exp(logs - logs.max())
        return -weight[1] / weight.sum()
    middle = E[2] / 2
    found = minimize_scalar(negative_fraction,
                            bounds=(middle - 0.3, middle + 0.3),
                            method="bounded", options={"xatol": 1e-9})
    formula = 1 / (1 + np.exp(-U_eff / (2*kT)))
    assert np.isclose(-found.fun, formula, rtol=1e-5)
    return U_eff, formula


U_weak, f_weak = best_fraction(relax_weak)
U_strong, f_strong = best_fraction(relax_strong)

# Orbital contribution to g from one excited orbital at energy 4t.
excited = 4 * t
Lz = np.sqrt(l2) * sigma[1]
sz = sigma[2] / 2
H_orb = (np.kron(np.diag([0, excited]), np.eye(2)) + zeta*np.kron(Lz, sz)
         + muB*B_res*(np.kron(Lz, np.eye(2)) + ge*np.kron(np.eye(2), sz)))
e_orb = np.linalg.eigvalsh(H_orb)
g_z = (e_orb[1] - e_orb[0]) / (muB * B_res)
g_shift = -2 * l2 * zeta / excited
assert np.isclose(g_z - ge, g_shift, rtol=0.01)
B_z = quantum / (g_z * muB)
width_mT = 1e3 * (B_z - B_res)

# Spins in the film with the most favourable Fermi level throughout, and
# the part in the line without nuclear splitting.
vacancies = density * area_cm2 * thick_nm * 1e-7
central = spinless_hf**4
limit = limit_per_mT * width_mT
spins_weak, spins_strong = vacancies * f_weak, vacancies * f_strong
assert spins_weak * central > limit > spins_strong * central

# Close pairs: Poisson law against randomly placed vacancies.
radius_nm, n_nm3 = 1.0, density * 1e-21
close = 1 - np.exp(-4*np.pi/3 * n_nm3 * radius_nm**3)
points = 20000
box = (points / n_nm3)**(1/3)
cloud = rng.uniform(0, box, (points, 3))
nearest = cKDTree(cloud, boxsize=box).query(cloud, k=2)[0][:, 1]
assert abs(np.mean(nearest < radius_nm) - close) < 0.02
dipolar_mT = 1e3 * const.mu_0/(4*np.pi) * ge*muB*const.e * density*1e6

# Exponential spin decay gives half width 1/T2 in angular frequency.
area0 = quad(lambda x: np.exp(-x), 0, 50)[0]
area1 = quad(lambda x: np.exp(-x) * np.cos(x), 0, 50)[0]
assert np.isclose(area1 / area0, 0.5, rtol=1e-7)
T2_ns = 1e9 * const.hbar / (ge*muB*const.e * width_mT*1e-3)

print(f"Hopping t: {t:.2f} eV; repulsion U: {U:.2f} eV")
print(f"Temperature: {temp:.0f} K; kT: {kT:.5f} eV")
print(f"Microwave frequency: {freq/1e9:.2f} GHz")
print(f"Microwave quantum: {quantum:.4e} eV")
print(f"Free-electron g: {ge:.5f}")
print(f"V+ resonance field at free-electron g: {B_res*1e3:.2f} mT")
print(f"V+ spin polarization: {np.tanh(quantum/(2*kT)):.4e}")
print(f"One-electron levels: {levels1[0]:.3f}, {levels1[2]:.3f} eV")
print(f"V0 singlet energy: {e2[0]:.4f} eV")
print(f"V0 triplet energy: {-2*t:.4f} eV")
print(f"V0 singlet-triplet gap J: {J:.4f} eV")
print(f"J / microwave quantum: {J/quantum:.3e}")
print(f"Weight of a1 squared in V0 singlet: {closed_weight:.4f}")
print(f"Line strength V2+: {W[0]:.3e}")
print(f"Line strength V+: {W[1]:.4e}")
print(f"Line strength V0: {W[2]:.3e}")
print(f"V0/V+ signal ratio: {ratio:.3e}")
print(f"Weak-pairing hopping: {t_small:.3f} eV")
print(f"Weak-pairing gap J: {gap_formula(t_small, U):.4f} eV")
print(f"Weak-pairing V0/V+ signal ratio: {ratio_small:.3f}")
print(f"Spin-only field to make V0 triplet lowest: {B_cross:.0f} T")
print("Low-symmetry V+ spin-only g: "
      + ", ".join(f"{g:.4f}" for g in g_rough))
print(f"Low-symmetry V0 lowest excitation: {gap_rough:.4f} eV")
print(f"V0 spin-only shift at Zeeman energy 0.01 eV: {shift[0]:.3e} eV")
print(f"V0 spin-only shift at Zeeman energy 0.02 eV: {shift[1]:.3e} eV")
print(f"Electronic pair energy: {U_electronic:.4f} eV")
print(f"Weak relaxation E_R: {relax_weak:.2f} eV")
print(f"Weak relaxation U_eff: {U_weak:.4f} eV")
print(f"Weak relaxation maximum V+ fraction: {f_weak:.4f}")
print(f"Strong relaxation E_R: {relax_strong:.2f} eV")
print(f"Strong relaxation U_eff: {U_strong:.4f} eV")
print(f"Strong relaxation maximum V+ fraction: {f_strong:.5f}")
print(f"Film: {thick_nm:.0f} nm thick, {area_cm2:.2f} cm2 area")
print(f"Vacancy density: {density:.1e} cm^-3")
print(f"Vacancies in film: {vacancies:.3e}")
print(f"V+ spins, weak relaxation: {spins_weak:.3e}")
print(f"V+ spins, strong relaxation: {spins_strong:.3e}")
print(f"Spin-orbit energy: {zeta:.2f} eV; l squared: {l2:.2f}")
print(f"Excited orbital energy: {excited:.2f} eV")
print(f"Orbital g shift, formula: {g_shift:.4f}")
print(f"g_z, diagonalization: {g_z:.5f}")
print(f"Resonance field at g_z: {B_z*1e3:.2f} mT")
print(f"Powder spread if g_perp = g_e, used as line width: {width_mT:.2f} mT")
print(f"Rough spinless Hf share: {spinless_hf:.2f}")
print(f"Centres with four spinless Hf neighbours: {central:.3f}")
print(f"Central-line spins, weak relaxation: {spins_weak*central:.2e}")
print(f"Central-line spins, strong relaxation: {spins_strong*central:.2e}")
print(f"Rough instrument limit: {limit_per_mT:.1e} spins per mT")
print(f"Rough limit for this line width: {limit:.2e} spins")
print(f"Vacancies with a neighbour within 1 nm: {close:.3f}")
print(f"Dipolar field scale, all vacancies V+: {dipolar_mT:.3f} mT")
print(f"T2 giving half width equal to spread: {T2_ns:.3f} ns")
print("OK")
```

Running it gives:

```
Hopping t: 0.50 eV; repulsion U: 2.00 eV
Temperature: 300 K; kT: 0.02585 eV
Microwave frequency: 9.50 GHz
Microwave quantum: 3.9289e-05 eV
Free-electron g: 2.00232
V+ resonance field at free-electron g: 338.98 mT
V+ spin polarization: 7.5988e-04
One-electron levels: -1.500, 0.500 eV
V0 singlet energy: -2.6458 eV
V0 triplet energy: -1.0000 eV
V0 singlet-triplet gap J: 1.6458 eV
J / microwave quantum: 4.189e+04
Weight of a1 squared in V0 singlet: 0.9725
Line strength V2+: 0.000e+00
Line strength V+: 1.8997e-04
Line strength V0: 1.027e-30
V0/V+ signal ratio: 5.405e-27
Weak-pairing hopping: 0.020 eV
Weak-pairing gap J: 0.0423 eV
Weak-pairing V0/V+ signal ratio: 1.640
Spin-only field to make V0 triplet lowest: 14200 T
Low-symmetry V+ spin-only g: 1.9737, 1.9803, 1.9659
Low-symmetry V0 lowest excitation: 1.4960 eV
V0 spin-only shift at Zeeman energy 0.01 eV: -1.342e-06 eV
V0 spin-only shift at Zeeman energy 0.02 eV: -5.370e-06 eV
Electronic pair energy: 0.3542 eV
Weak relaxation E_R: 0.10 eV
Weak relaxation U_eff: 0.1542 eV
Weak relaxation maximum V+ fraction: 0.9518
Strong relaxation E_R: 0.30 eV
Strong relaxation U_eff: -0.2458 eV
Strong relaxation maximum V+ fraction: 0.00855
Film: 10 nm thick, 0.30 cm2 area
Vacancy density: 1.0e+20 cm^-3
Vacancies in film: 3.000e+13
V+ spins, weak relaxation: 2.855e+13
V+ spins, strong relaxation: 2.565e+11
Spin-orbit energy: 0.30 eV; l squared: 0.10
Excited orbital energy: 2.00 eV
Orbital g shift, formula: -0.0300
g_z, diagonalization: 1.97235
Resonance field at g_z: 344.13 mT
Powder spread if g_perp = g_e, used as line width: 5.15 mT
Rough spinless Hf share: 0.68
Centres with four spinless Hf neighbours: 0.214
Central-line spins, weak relaxation: 6.11e+12
Central-line spins, strong relaxation: 5.49e+10
Rough instrument limit: 1.0e+11 spins per mT
Rough limit for this line width: 5.15e+11 spins
Vacancies with a neighbour within 1 nm: 0.342
Dipolar field scale, all vacancies V+: 0.186 mT
T2 giving half width equal to spread: 1.103 ns
OK
```
